# Diffusion-to-mobility ratio in silicon's lowest twofold-valley subband at 300 K: a numerical check

```python
"""Diffusion-to-mobility ratio of a two-dimensional electron gas.

Result under test (atomic units, unit charge):
    D/mu = T_E * u / (1 - exp(-u)),   u = n / (g*T_E),   g = g_v*m/pi
n: sheet density; T_E: thermal energy k_B*T; g: density of states with spin;
g_v: number of valleys; m: in-plane mass; D: diffusion coefficient at fixed
subband bottom; mu: mobility. eta is (Fermi level - subband bottom)/T_E.
Example: lowest subband of the twofold valleys at a (100) silicon surface.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros, ellipk, erfc, expit

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_CM = const.physical_constants["Bohr radius"][0] * 100
FIELD_MV_CM = const.physical_constants["atomic unit of electric field"][0] * 1e-8
KB_EV = const.k / const.e

# Inputs: silicon values are rough typical ones
temperature = 300.0
density_cm2 = 1e13
mass_t, mass_l = 0.19, 0.916
valleys = 2
eps_si, eps_ox = 11.7, 3.9
depletion_cm2 = 1e12
mobility = 250.0            # cm2/Vs
alpha_ev = 0.5              # nonparabolicity, 1/eV

thermal = KB_EV * temperature / HARTREE_EV
n = density_cm2 * BOHR_CM**2
n_dep = depletion_cm2 * BOHR_CM**2
dos_2d = valleys * mass_t / np.pi
n_eff = dos_2d * thermal
u = n / n_eff
eta = np.log(np.expm1(u))


def factor(v):
    """Derived D/mu in units of the thermal energy."""
    return v / (-np.expm1(-v))


# Explicit states of a periodic square box
box = 2000.0
dk = 2 * np.pi / box
k_max = np.sqrt(2 * mass_t * 45 * thermal)
k_line = dk * np.arange(-int(k_max / dk), int(k_max / dk) + 1)
kx, ky = np.meshgrid(k_line, k_line, indexing="ij")
weight = 2 * valleys / box**2


def reduced_energy(px, py):
    return (px**2 + py**2) / (2 * mass_t * thermal)


def fermi(x):
    return expit(-x)


def boltzmann(x):
    return np.exp(-x)


x_grid = reduced_energy(kx, ky)
assert abs(weight * fermi(x_grid - eta).sum() / n - 1) < 1e-7


def transport_ratio(occupation, power):
    """D/mu over thermal energy from the relaxation-time Boltzmann equation."""
    def level(target):
        return brentq(lambda h: weight * occupation(x_grid - h).sum() / target - 1,
                      -12, 12, xtol=1e-13)
    tau = (1 + x_grid)**power
    velocity = kx / mass_t
    h0, step, dn = level(n), 1e-5, 1e-4 * n
    slope_k = (occupation(reduced_energy(kx + step, ky) - h0)
               - occupation(reduced_energy(kx - step, ky) - h0)) / (2 * step)
    mu = -weight * (velocity * tau * slope_k).sum() / n
    slope_n = (occupation(x_grid - level(n + dn))
               - occupation(x_grid - level(n - dn))) / (2 * dn)
    diffusion = weight * (velocity**2 * tau * slope_n).sum()
    return diffusion / mu / thermal


fermi_ratios = [transport_ratio(fermi, p) for p in (-1, 0, 1)]
classical_ratios = [transport_ratio(boltzmann, p) for p in (-1, 0, 1)]
assert np.allclose(fermi_ratios, factor(u), rtol=1e-5)
assert np.allclose(classical_ratios, 1.0, rtol=1e-5)


def quadrature_ratio(v, dos, low=0.0, breaks=()):
    """eta and n/(dn/deta) for a density of states relative to dos_2d."""
    def integrate(func, h):
        top = max(h, 0.0) + 40
        inner = [b for b in (0.0, h, h + 8, *breaks) if low < b < top]
        edges = sorted(set([low, top] + inner))
        return sum(quad(func, a, b, epsabs=1e-12, epsrel=1e-10)[0]
                   for a, b in zip(edges[:-1], edges[1:]))

    def filling(h):
        return integrate(lambda x: dos(x) * expit(h - x), h)
    h = brentq(lambda t: filling(t) - v, -15, 15)
    response = integrate(lambda x: dos(x) * expit(h - x) * expit(x - h), h)
    return h, v / response


table_cm2 = [1e11, 1e12, 3e12, 1e13]
for d in table_cm2:
    v = d * BOHR_CM**2 / n_eff
    h_num, r_num = quadrature_ratio(v, lambda x: 1.0)
    assert abs(h_num - np.log(np.expm1(v))) < 1e-7
    assert abs(r_num / factor(v) - 1) < 1e-7
small_u, large_u = 0.01, 12.0
assert abs(quadrature_ratio(small_u, lambda x: 1.0)[1] - 1 - small_u / 2) < 2e-5
assert abs(quadrature_ratio(large_u, lambda x: 1.0)[1] / large_u - 1) < 2e-5

# Higher subbands in a triangular well with a hard wall
airy = -ai_zeros(4)[0]


def well_levels(mass_z, field):
    return (field**2 / (2 * mass_z))**(1 / 3) * airy


def subbands(sheet_charge):
    """Field, lowest level, reduced levels above it, relative state densities."""
    field = 4 * np.pi * sheet_charge / eps_si
    two = well_levels(mass_l, field)
    four = well_levels(mass_t, field)
    relative = 4 * np.sqrt(mass_l * mass_t) / (valleys * mass_t)
    levels = (np.concatenate([two, four]) - two[0]) / thermal
    return field, two[0], levels, np.array([1.0] * 4 + [relative] * 4)


def many_subbands(sheet_charge):
    field, ground, levels, rel = subbands(sheet_charge)
    h = brentq(lambda t: (rel * np.logaddexp(0, t - levels)).sum() - u, -15, 15)
    ratio = u / (rel * expit(h - levels)).sum()
    check = quadrature_ratio(u, lambda x: rel[levels <= x].sum(), breaks=levels)[1]
    assert abs(check / ratio - 1) < 1e-6
    outside = 1 - np.logaddexp(0, h) / u
    return field, ground, levels[4] * thermal, outside, ratio


mean_case = many_subbands(n_dep + n / 2)
surface_case = many_subbands(n_dep + n)
for mass_z in (mass_l, mass_t):
    field = mean_case[0]
    length = (2 * mass_z * field)**(-1 / 3)
    points = 3000
    h_z = 16 * length / (points + 1)
    z = h_z * np.arange(1, points + 1)
    hop = 1 / (2 * mass_z * h_z**2)
    numeric = eigh_tridiagonal(2 * hop + field * z, np.full(points - 1, -hop),
                               eigvals_only=True, select="i", select_range=(0, 3))
    assert np.allclose(numeric, well_levels(mass_z, field), rtol=1e-4)

# Motion of the subband bottom with density
bottom_shift = 2 / 3 * mean_case[1] * (n / 2) / (n_dep + n / 2)
dn = 1e-3 * n
shift_numeric = n * (subbands(n_dep + (n + dn) / 2)[1]
                     - subbands(n_dep + (n - dn) / 2)[1]) / (2 * dn)
assert abs(shift_numeric / bottom_shift - 1) < 1e-5

# Nonparabolic band: E*(1 + alpha*E) = k^2/(2m)
alpha = alpha_ev * HARTREE_EV
eta_np, ratio_np = quadrature_ratio(u, lambda x: 1 + 2 * alpha * thermal * x)
energy_np = (np.sqrt(1 + 4 * alpha * thermal * x_grid) - 1) / (2 * alpha)
assert abs(weight * fermi(energy_np / thermal - eta_np).sum() / n - 1) < 1e-6

# Collision broadening of the band edge
tau_s = mass_t * const.m_e * mobility * 1e-4 / const.e
broadening_ev = const.hbar / tau_s / const.e
sigma = broadening_ev / (2 * KB_EV * temperature)
ratio_broad = quadrature_ratio(
    u, lambda x: 0.5 * erfc(-x / (np.sqrt(2) * sigma)), low=-10 * sigma)[1]

# Exchange of a strictly two-dimensional gas at zero temperature
k_fermi = np.sqrt(2 * np.pi * n / valleys)
kappa = (eps_si + eps_ox) / 2
mu_exchange = -2 * k_fermi / (np.pi * kappa)
disc = quad(lambda q: q * 4 * ellipk(4 * q / (1 + q)**2) / (1 + q), 0, 1,
            limit=200)[0] / (2 * np.pi)
assert abs(-disc * k_fermi / kappa / mu_exchange - 1) < 1e-5
exchange_shift = mu_exchange / 2

# A warmer device
hot_temperature = 400.0
hot_thermal_ev = KB_EV * hot_temperature
u_hot = n / (dos_2d * hot_thermal_ev / HARTREE_EV)


def show(label, value, form, unit=""):
    print(f"{label}: {value:{form}} {unit}".rstrip())


thermal_ev = thermal * HARTREE_EV
d_over_mu = thermal_ev * factor(u)
show("temperature", temperature, ".0f", "K")
show("sheet density n", density_cm2, ".1e", "cm^-2")
show("in-plane mass", mass_t, ".3f", "m_e")
show("mass normal to surface", mass_l, ".3f", "m_e")
show("valleys", valleys, "d")
show("thermal energy", thermal_ev, ".5f", "eV")
show("density of states g", dos_2d / HARTREE_EV / BOHR_CM**2, ".4e", "cm^-2 eV^-1")
show("N = g*kT", n_eff / BOHR_CM**2, ".4e", "cm^-2")
show("u = n/N", u, ".4f")
show("exp(-u)", np.exp(-u), ".5f")
show("eta", eta, ".4f")
show("Fermi level above bottom", eta * thermal_ev, ".4f", "eV")
show("occupation at bottom", expit(eta), ".4f")
show("D/mu", d_over_mu, ".5f", "V")
show("D/mu in atomic units", thermal * factor(u), ".6f", "hartree/e")
show("Einstein value kT/e", thermal_ev, ".5f", "V")
show("ratio to Einstein value", factor(u), ".4f")
show("small-u estimate 1+u/2", 1 + u / 2, ".4f")
show("degenerate limit n/(e g)", n / dos_2d * HARTREE_EV, ".5f", "V")
for p, r in zip((-1, 0, 1), fermi_ratios):
    show(f"Boltzmann eq. ratio, tau power {p}", r, ".5f")
show("same, classical filling, power 0", classical_ratios[1], ".5f")
for d in table_cm2:
    show(f"ratio at {d:.0e} cm^-2", factor(d * BOHR_CM**2 / n_eff), ".4f")
show("mobility (rough)", mobility, ".0f", "cm2/Vs")
show("D", mobility * d_over_mu, ".2f", "cm2/s")
show("D from Einstein value", mobility * thermal_ev, ".2f", "cm2/s")
show("depletion charge (rough)", depletion_cm2, ".1e", "cm^-2")
show("silicon permittivity", eps_si, ".1f")
show("oxide permittivity", eps_ox, ".1f")
for name, case in (("mean", mean_case), ("surface", surface_case)):
    show(f"{name} field", case[0] * FIELD_MV_CM, ".3f", "MV/cm")
    show(f"{name}: lowest level", case[1] * HARTREE_EV, ".4f", "eV")
    show(f"{name}: fourfold level above it", case[2] * HARTREE_EV, ".4f", "eV")
    show(f"{name}: share in other subbands", 100 * case[3], ".1f", "%")
    show(f"{name}: many-subband ratio", case[4], ".3f")
    show(f"{name}: many-subband D/mu", case[4] * thermal_ev, ".4f", "V")
show("nonparabolicity (rough)", alpha_ev, ".2f", "1/eV")
show("ratio, nonparabolic", ratio_np, ".3f")
show("broadening hbar/tau", broadening_ev, ".4f", "eV")
show("ratio, broadened edge", ratio_broad, ".3f")
show("n dE0/dn, mean field", bottom_shift * HARTREE_EV, ".4f", "eV")
show("n dmu_x/dn, 2D, T=0", exchange_shift * HARTREE_EV, ".4f", "eV")
show("D/mu at 400 K", hot_thermal_ev * factor(u_hot), ".5f", "V")
show("ratio at 400 K", factor(u_hot), ".4f")
print("tests ok")
```

Printed output:

```
temperature: 300 K
sheet density n: 1.0e+13 cm^-2
in-plane mass: 0.190 m_e
mass normal to surface: 0.916 m_e
valleys: 2
thermal energy: 0.02585 eV
density of states g: 1.5874e+14 cm^-2 eV^-1
N = g*kT: 4.1037e+12 cm^-2
u = n/N: 2.4368
exp(-u): 0.08744
eta: 2.3453
Fermi level above bottom: 0.0606 eV
occupation at bottom: 0.9126
D/mu: 0.06903 V
D/mu in atomic units: 0.002537 hartree/e
Einstein value kT/e: 0.02585 V
ratio to Einstein value: 2.6703
small-u estimate 1+u/2: 2.2184
degenerate limit n/(e g): 0.06300 V
Boltzmann eq. ratio, tau power -1: 2.67032
Boltzmann eq. ratio, tau power 0: 2.67032
Boltzmann eq. ratio, tau power 1: 2.67032
same, classical filling, power 0: 1.00000
ratio at 1e+11 cm^-2: 1.0122
ratio at 1e+12 cm^-2: 1.1268
ratio at 3e+12 cm^-2: 1.4097
ratio at 1e+13 cm^-2: 2.6703
mobility (rough): 250 cm2/Vs
D: 17.26 cm2/s
D from Einstein value: 6.46 cm2/s
depletion charge (rough): 1.0e+12 cm^-2
silicon permittivity: 11.7
oxide permittivity: 3.9
mean field: 0.928 MV/cm
mean: lowest level: 0.1660 eV
mean: fourfold level above it: 0.1145 eV
mean: share in other subbands: 16.1 %
mean: many-subband ratio: 1.950
mean: many-subband D/mu: 0.0504 V
surface field: 1.701 MV/cm
surface: lowest level: 0.2487 eV
surface: fourfold level above it: 0.1715 eV
surface: share in other subbands: 2.6 %
surface: many-subband ratio: 2.513
surface: many-subband D/mu: 0.0650 V
nonparabolicity (rough): 0.50 1/eV
ratio, nonparabolic: 2.530
broadening hbar/tau: 0.0244 eV
ratio, broadened edge: 2.694
n dE0/dn, mean field: 0.0922 eV
n dmu_x/dn, 2D, T=0: -0.0329 eV
D/mu at 400 K: 0.07507 V
ratio at 400 K: 2.1778
tests ok
```
